\section{Virtual leak decay and its worst-case bound}

A volume $v$ of gas trapped behind a narrow channel feeds a vacuum chamber with a load that decays in time. If the trapped gas starts at pressure $p_0$ and the channel is unknown, its load at time $t$ is at most $p_0v/(\mathrm{e}t)$. The channel that reaches this bound has conductance $v/t$, so the worst channel depends on the time at which the load matters.

\subsection{Conventions and premises}

Throughput $Q$ is pressure times volume per time at a common temperature $T$, so that $Q/(k_\mathrm{B}T)$ is the number of molecules passing per second. A channel of conductance $C$ between pressures $p_1$ and $p_2$ carries $Q=C(p_1-p_2)$ from side 1 to side 2. Loads are quoted in mPa\,mm$^3$/s, and
\begin{equation}
1\ \mathrm{mPa\,mm^3/s}=10^{-12}\ \mathrm{Pa\,m^3/s}.
\end{equation}

The premises are these.
\begin{itemize}
\item The gas is ideal and isothermal, and the walls neither release nor take up gas.
\item The pressure $p_v$ is uniform inside the trapped volume and equals $p_0$ at $t=0$, whatever the channel.
\item Flow in the channel is molecular, so $C$ does not depend on pressure.
\item While the chamber is pumped, its pressure is set to zero in the flow through the channel.
\end{itemize}

The gas balance of the trapped volume is then
\begin{equation}
v\frac{\mathrm{d}p_v}{\mathrm{d}t}=-Cp_v,
\qquad p_v(t)=p_0\,\mathrm{e}^{-Ct/v},
\label{eq:pv}
\end{equation}
and the load on the chamber is
\begin{equation}
Q(t;C)=Cp_v(t)=Cp_0\,\mathrm{e}^{-Ct/v}.
\label{eq:Q}
\end{equation}

\subsection{The setting: a void between two weld seams}

A model steel flange is closed by an inner and an outer weld seam. Between them lies a flat ring-shaped void with assumed mean radius $r=$ 80 mm, radial width $w=$ 5 mm and height $h=$ 0.05 mm. Its volume is
\begin{equation}
v=2\pi rwh,
\end{equation}
which gives 126 mm$^3$. The void holds gas of molecular mass $m=$ 28 amu at $T=$ 300 K and an assumed initial pressure $p_0=$ 100 Pa. The outer seam is tight. The inner seam has one cylindrical pore of assumed length $L=$ 3 mm. Its diameter $d$ is unknown, but is assumed to lie between $d_1=$ 1 $\mu$m and $d_2=$ 5 $\mu$m.

For a long tube, $L\gg d$, with diffuse reflection at the wall, Knudsen's formula gives
\begin{equation}
C=\frac{\pi d^3\bar u}{12L},
\qquad \bar u=\sqrt{\frac{8k_\mathrm{B}T}{\pi m}},
\label{eq:knudsen}
\end{equation}
where $\bar u$ is the mean speed of the Maxwell distribution. We write $C_1$ and $C_2$ for the conductances at $d_1$ and $d_2$.

Flow is counted here as molecular when the mean free path is at least ten times the pore diameter. For hard spheres of diameter $\sigma$ the mean free path is
\begin{equation}
\lambda=\frac{k_\mathrm{B}T}{\sqrt2\,\pi\sigma^2p}.
\end{equation}
With an assumed $\sigma=$ 0.37 nm it is 68.1 $\mu$m at $p_0$, which meets the criterion even for the widest pore. As the void empties, $p$ falls and $\lambda$ grows, so the criterion stays met.

The question is whether the void can load the chamber with more than $Q_\mathrm{lim}=$ 10 mPa\,mm$^3$/s one day after pumping starts.

\subsection{A wrong attempt}

\textbf{This attempt is wrong. Its answer must not be used.}

A wide pore empties the void quickly, and little gas is left after a day. A narrow pore holds the gas back. The late load must therefore be worst for the narrowest pore in the range:
\begin{equation}
\max_{C_1\le C\le C_2}Q(t;C)=Q(t;C_1)=C_1p_0\,\mathrm{e}^{-C_1t/v}
\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}
For $d_1$ the decay time $v/C_1$ is 35.0 days. After one day the void still holds a fraction 0.972 of its gas, and equation \eqref{eq:wrong} gives
\begin{equation}
Q_\mathrm{wrong}=Q(1\ \text{day};C_1).
\end{equation}
Its value is 4.04 mPa\,mm$^3$/s. This is below $Q_\mathrm{lim}$, so the flange is passed. \textbf{(Wrong conclusion.)}

\subsection{The symptom}

A claimed maximum must not be exceeded by any member of the set over which it was taken. Take a pore of diameter $2d_1$, which lies inside the assumed range. By equation \eqref{eq:knudsen} its conductance is $8C_1$, and its load after one day is
\begin{equation}
Q(t;8C_1)=8C_1p_0\,\mathrm{e}^{-8C_1t/v},
\end{equation}
or 26.5 mPa\,mm$^3$/s. This exceeds both the claimed maximum and the limit.

A second sign needs no numbers. Let the lower end of the range shrink, $d_1\to0$. More pores are now admitted, so a true maximum cannot fall. The claimed one does:
\begin{equation}
\lim_{C_1\to0}C_1p_0\,\mathrm{e}^{-C_1t/v}=0.
\end{equation}
The supposed worst case has become a sealed void that loads the chamber with nothing.

\subsection{The faulty line}

The fault is the first equality in equation \eqref{eq:wrong}. The words before it argue about the gas that is left, and about that they are right: at fixed $t>0$,
\begin{equation}
\frac{\partial p_v}{\partial C}=-\frac{t}{v}\,p_0\,\mathrm{e}^{-Ct/v}<0,
\end{equation}
so the narrowest pore leaves the highest pressure in the void. The chamber, however, receives $Q=Cp_v$. Narrowing the pore raises $p_v$ and lowers $C$. Which change wins depends on $Ct/v$, and the attempt never compared them.

\subsection{The mended derivation}

Hold $t>0$ fixed and differentiate equation \eqref{eq:Q} with respect to $C$:
\begin{equation}
\frac{\partial Q}{\partial C}=p_0\left(1-\frac{Ct}{v}\right)\mathrm{e}^{-Ct/v}.
\label{eq:dQ}
\end{equation}
The derivative is positive for $C<v/t$ and negative for $C>v/t$. The load therefore rises with $C$ up to
\begin{equation}
C^*=\frac{v}{t}
\label{eq:Cstar}
\end{equation}
and falls beyond it. This is the global maximum over all $C>0$, and inserting it in equation \eqref{eq:Q} gives
\begin{equation}
\boxed{\,Q(t;C)\le\frac{p_0v}{\mathrm{e}\,t}\,}
\label{eq:bound}
\end{equation}
with equality at $C=C^*$.

The bound also follows without a derivative. Put $x=Ct/v$, so that $Q=(p_0v/t)\,x\,\mathrm{e}^{-x}$. The inequality $\mathrm{e}^{y}\ge1+y$ with $y=x-1$ gives $\mathrm{e}^{x-1}\ge x$, hence $x\,\mathrm{e}^{-x}\le1/\mathrm{e}$, with equality at $x=1$.

For the pore in the seam, equations \eqref{eq:knudsen} and \eqref{eq:Cstar} give the worst diameter
\begin{equation}
d^*=\left(\frac{12Lv}{\pi\bar u\,t}\right)^{1/3}.
\label{eq:dstar}
\end{equation}
At one day this is 3.27 $\mu$m, inside the assumed range. Equation \eqref{eq:bound} then gives the maximum load the range allows, 53.5 mPa\,mm$^3$/s. The limit can be exceeded, and the flange may not be passed on this argument.

\subsection{The size of the error}

With $x_1=C_1t/v$, the ratio of the true maximum to the wrong one, for times at which $C^*$ lies in the range, is
\begin{equation}
\frac{Q_\mathrm{max}}{Q_\mathrm{wrong}}
=\frac{p_0v/(\mathrm{e}t)}{C_1p_0\,\mathrm{e}^{-x_1}}
=\frac{\mathrm{e}^{x_1-1}}{x_1}.
\label{eq:ratio}
\end{equation}
For the flange after one day, $x_1=$ 0.0286 and the ratio is 13.2. The wrong attempt understates the possible load by this factor, and the error turns a fail into a pass.

The ratio grows without limit as $x_1\to0$. Halving the assumed $d_1$ divides $x_1$ by 8 and multiplies the ratio by $8\,\mathrm{e}^{-7x_1/8}$, here 7.80. Under the slip, a more cautious lower end of the range gives a less cautious answer.

The table lists the loads from equation \eqref{eq:Q} in mPa\,mm$^3$/s for five diameters.

\begin{center}
\begin{tabular}{ccc}
$d/d_1$ & after one hour & after one day\\
\hline
1 & 4.15 & 4.04\\
2 & 32.9 & 26.5\\
3 & 109 & 51.9\\
4 & 246 & 42.7\\
5 & 448 & 14.6
\end{tabular}
\end{center}

After one hour the widest pore gives the largest load. After one day the largest entry belongs to a pore in the middle of the range.

\subsection{When the smallest channel is the worst}

Equation \eqref{eq:dQ} also settles the case in which $C$ is confined to $C_1\le C\le C_2$. If $v/t$ lies outside this interval, $Q$ is monotonic in $C$ across it and the maximum sits at an end:
\begin{equation}
\max_{C_1\le C\le C_2}Q=
\begin{cases}
C_2p_0\,\mathrm{e}^{-C_2t/v}, & t\le v/C_2,\\[3pt]
p_0v/(\mathrm{e}t), & v/C_2\le t\le v/C_1,\\[3pt]
C_1p_0\,\mathrm{e}^{-C_1t/v}, & t\ge v/C_1.
\end{cases}
\label{eq:clipped}
\end{equation}
For the flange the first change comes at 6.72 hours and the second at 35.0 days. The smallest pore is the worst one from the second change onwards. At 60 days, for example, it gives 0.748 mPa\,mm$^3$/s, while the bound over all $C>0$ is 0.892 mPa\,mm$^3$/s. The bound still holds, but no pore in the range reaches it.

\subsection{How long to wait}

The right side of equation \eqref{eq:bound} falls with time. Once it has dropped to $Q_\mathrm{lim}$, no channel can exceed the limit at any later time. This happens at
\begin{equation}
t_\mathrm{lim}=\frac{p_0v}{\mathrm{e}\,Q_\mathrm{lim}},
\label{eq:tlim}
\end{equation}
which is 5.35 days for the flange. This time lies in the middle case of equation \eqref{eq:clipped}, so some pore in the range does reach the limit then, and a shorter wait would not cover every pore.

\subsection{The bound is an envelope}

No single channel follows $p_0v/(\mathrm{e}t)$. Each channel touches this curve once, at $t=v/C$, and lies below it at all other times. The total gas delivered by one channel is
\begin{equation}
\int_0^\infty Cp_0\,\mathrm{e}^{-Ct/v}\,\mathrm{d}t=p_0v,
\end{equation}
the gas that was trapped. The integral of the envelope from $t_a$ to $t_b$ is instead
\begin{equation}
\int_{t_a}^{t_b}\frac{p_0v}{\mathrm{e}t}\,\mathrm{d}t=\frac{p_0v}{\mathrm{e}}\ln\frac{t_b}{t_a},
\end{equation}
which exceeds $p_0v$ once $t_b/t_a>\mathrm{e}^{\mathrm{e}}$, that is, above a ratio of 15.2. Use the envelope for the load at a chosen time, and $p_0v$ to bound the total gas.

Two extensions follow from the same premises. Several pores from one void into the chamber act in parallel, so their conductances add to a single $C$ and the bound \eqref{eq:bound} is unchanged. Several separate voids with volumes $v_i$ and initial pressures $p_i$ each obey their own bound, so their total load satisfies
\begin{equation}
Q_\mathrm{tot}(t)\le\frac{1}{\mathrm{e}\,t}\sum_ip_iv_i.
\end{equation}

\subsection{Telling it from a real leak}

A real leak connects the chamber to outside air. With constant outside pressure, constant conductance and negligible back flow as premises, its throughput $Q_\mathrm{r}$ is constant. If the pump is valved off at $s=0$ with the chamber, of volume $V$, at pressure $p_a$, then
\begin{equation}
V\frac{\mathrm{d}p}{\mathrm{d}s}=Q_\mathrm{r},\qquad p(s)=p_a+\frac{Q_\mathrm{r}}{V}s.
\end{equation}
The pressure rises linearly, at a constant rate.

For a void at pressure $p_b>p_a$ when the valve closes, the back flow is now kept. The two balances are
\begin{equation}
V\frac{\mathrm{d}p}{\mathrm{d}s}=C(p_v-p),\qquad
v\frac{\mathrm{d}p_v}{\mathrm{d}s}=-C(p_v-p).
\end{equation}
Dividing by the volumes and subtracting shows that $p_v-p$ decays exponentially with time constant
\begin{equation}
\tau'=\frac{vV}{C(v+V)}.
\end{equation}
Integrating the first balance gives
\begin{equation}
p(s)=p_a+(p_b-p_a)\frac{v}{v+V}\left(1-\mathrm{e}^{-s/\tau'}\right).
\label{eq:rise}
\end{equation}
The rise levels off, and its slope falls as $\mathrm{e}^{-s/\tau'}$. Take the pore $d^*$ and an assumed chamber volume of 0.05 m$^3$. After one hour the slope is still 0.959 of its initial value. A one-hour test must resolve this small change of slope to tell the void from a real leak.

Two readings further apart, taken with the pump running, say more. Suppose the void is the sole source and gives $Q_a$ at $t_a$ and $Q_b$ at $t_b$. With $\tau=v/C$, equation \eqref{eq:Q} yields
\begin{equation}
\tau=\frac{t_b-t_a}{\ln(Q_a/Q_b)},\qquad
p_0v=\tau Q_a\,\mathrm{e}^{t_a/\tau}.
\label{eq:two}
\end{equation}
Made-up readings of 40 and 25 mPa\,mm$^3$/s after one and two days give $\tau=$ 2.13 days and an initial gas content of 11.8 Pa\,cm$^3$. The void between the seams started with $p_0v=$ 12.6 Pa\,cm$^3$. The two agree within a tenth. A reading above $p_0v/(\mathrm{e}t)$ would rule out this void as the sole source, whatever its pore.

\subsection{Working rule}

\begin{enumerate}
\item Fix the time $t$ at which the load matters.
\item Compute $v/t$ and compare it with the range of possible conductances.
\item If $v/t$ lies in the range, use $p_0v/(\mathrm{e}t)$. If it lies below the range, use the smallest conductance; if above, the largest.
\item If the range is unknown, use $p_0v/(\mathrm{e}t)$, which holds for every constant $C>0$.
\end{enumerate}